# Near-complete Fermi-level pinning without interface defects

Suppose the electron barrier of a metal–insulator gate stack hardly changes when the gate metal is changed. Before the interface is modelled, one has to decide whether to put defects into the supercell, or a trap layer into the device simulation, in order to reproduce this. The weak dependence on the metal does not settle that choice. A defect-free insulator can show it too, because contact with a metal creates states in its gap. The counter-example below is a model insulator with a gap of 1 eV or less; it has no defects and a pinning factor of a few per cent or less. For wider gaps, such as those of common gate oxides, the same model pins less strongly.

## What the pinning factor measures

Replace one metal by another whose work function is larger by \(W\). Let \(u\) be the resulting upward shift of the insulator's levels, deep inside, relative to the Fermi level. The electron barrier then grows by \(u\), and the pinning factor is

\[
S=\frac{du}{dW}.
\]

If no charge moves at the interface, \(u=W\) and \(S=1\). The Bardeen limit is \(S\to0\).

I consider small changes about a reference metal whose Fermi level lies at midgap, the zero of energy. Charges and dipoles that do not depend on the metal help to set the reference barrier. They can also change \(S\) if they bend the insulator's levels near the contact; the model below assumes flat levels in the reference state. This is an assumption: in the chain model the contact itself moves 0.3 to 0.5 electron per chain onto the insulator, and flat levels require fixed charges that cancel it. If this charge is left uncancelled, the levels bend and \(S\) changes; for the 6 eV gap at a midgap Fermi level it goes from 0.47 to 0.44. The insulator is undoped, there is no field deep inside it, and the temperature is zero unless stated.

## An insulator with no defects

Take parallel chains of atoms, one per area \(A\), starting at a metal surface. Their atomic planes lie at \(x_j=ja\), measured from the plane of the metal's image charge. Site energies alternate as \(+\Delta,-\Delta,\ldots\), neighbouring sites are joined by a hopping \(t\), and the chains are not coupled to each other.

Write the Hamiltonian of an isolated chain as \(H=\Delta\sigma+T\), where \(\sigma\) is diagonal with entries \(+1,-1,\ldots\) and \(T\) contains the hopping. Hopping connects sites of opposite sign, so \(\sigma T=-T\sigma\). The cross terms in the square cancel:

\[
H^2=\Delta^2+T^2 .
\]

Since \(T^2\) has no negative eigenvalue, every level satisfies \(|E|\ge\Delta\). The gap is \(E_g=2\Delta\), and the isolated chain has neither defect states nor surface states inside it.

The metal is attached to site 1 through a self-energy \(\Sigma=-it\). This is the midband value for a semi-infinite metallic chain with the same hopping: its end Green function obeys \(g=1/(-t^2g)\), so \(g=-i/t\) and \(t^2g=-it\). I take \(\Sigma\) to be independent of energy and the same for all metals compared.

## The states induced by the metal

Let \(g_1\) be the midgap end Green function of a semi-infinite insulating chain starting with \(+\Delta\), and \(g_2\) that of one starting with \(-\Delta\). Removing the first site of one chain leaves the other, so

\[
g_1=\frac{1}{-\Delta-t^2g_2},\qquad g_2=\frac{1}{\Delta-t^2g_1}.
\]

Clearing the denominators gives \(-\Delta g_1-t^2g_1g_2=1\) and \(\Delta g_2-t^2g_1g_2=1\). Their difference gives \(g_2=-g_1\), and then \(t^2g_1^2-\Delta g_1-1=0\). The root that tends to the isolated-atom value \(-1/\Delta\) as \(t\to0\) is

\[
g_1=\frac{\Delta-\sqrt{\Delta^2+4t^2}}{2t^2}=-\frac{e^{-qa}}{t},
\qquad \sinh qa=\frac{\Delta}{2t}.
\]

With the metal attached, \(G_{11}^{-1}=g_1^{-1}-\Sigma=g_1^{-1}+it\). Since \(g_1\) is real,

\[
|G_{11}|^2=\frac{g_1^2}{1+t^2g_1^2}=\frac{1}{t^2(e^{2qa}+1)} .
\]

Each further site multiplies the amplitude by \(t\) times the end Green function of the remaining chain, a factor of magnitude \(e^{-qa}\). Hence \(|G_{j1}|^2=|G_{11}|^2e^{-2qa(j-1)}\).

The density of states follows from \(G-G^\dagger=G(\Sigma-\Sigma^\dagger)G^\dagger\), which gives \(-\mathrm{Im}\,G_{jj}=t|G_{j1}|^2\). Dividing by \(\pi\) and counting two spins,

\[
D_j=\frac{2t}{\pi}|G_{j1}|^2=\frac{2}{\pi t}\,\frac{e^{-2qa(j-1)}}{e^{2qa}+1}.
\]

These are metal-induced gap states (MIGS): tails of the metal's wave functions in a perfect insulator. The geometric sum over sites is

\[
\sum_jD_j=\frac{2}{\pi t}\frac{e^{2qa}}{e^{4qa}-1}=\frac{1}{\pi t\sinh 2qa}.
\]

Using \(\sinh2qa=2\sinh qa\cosh qa=(\Delta/t)\sqrt{1+(\Delta/2t)^2}\), the density per area and energy and the mean depth are

\[
D=\frac{1}{\pi\Delta A\sqrt{1+(\Delta/2t)^2}},\qquad
\bar x=\frac{\sum_j jaD_j}{\sum_jD_j}=\frac{a}{1-e^{-2qa}} .
\]

## From gap states to pinning

Raise all insulator levels by \(u\). Because \(\Sigma\) does not depend on energy, this is equivalent to lowering the Fermi level by \(u\). To first order, site \(j\) changes its electron number by \(-D_ju\).

An added sheet of \(n\) electrons per area at depth \(x\), with its image charge on the metal, raises electron energies beyond it by \(e^2nx/(\varepsilon_b\varepsilon_0)\). Here \(\varepsilon_b\) describes all screening except that by the chain electrons. As a first closure, let every MIGS respond to the deep shift \(u\). Adding the sheets \(n_j=-D_ju/A\) gives

\[
u=W-\alpha u,\qquad
\alpha=\frac{e^2D\bar x}{\varepsilon_b\varepsilon_0},\qquad
S=\frac{1}{1+\alpha}.
\]

The minus sign records that a larger work function empties gap states, and the positive charge left behind pulls the insulator levels back down.

Choose \(a=0.25\) nm, \(A=0.10\ \mathrm{nm}^2\), \(t=2\) eV and \(\varepsilon_b=5\), with \(e^2/\varepsilon_0=18.095\) eV nm. For a 1 eV gap, \(\Delta/2t=0.125\), and

\[
D=\frac{1}{\pi(0.5)(0.10)\sqrt{1+0.125^2}}=6.32\ \mathrm{eV^{-1}\,nm^{-2}},
\]

or \(6.32\times10^{14}\ \mathrm{eV^{-1}\,cm^{-2}}\). With \(qa=0.1247\), the mean depth is 1.133 nm. Therefore

\[
\alpha=\frac{18.095\times6.317\times1.133}{5}=25.9,\qquad S=\frac{1}{26.9}=0.037 .
\]

This is strong pinning with no defect present.

Two limits show the role of the gap. For \(\Delta\ll t\), \(D\simeq1/(\pi\Delta A)\) and \(\bar x\simeq at/\Delta\): the states become both denser and deeper, \(\alpha\) grows as \(\Delta^{-2}\), and \(S\to0\). For \(\Delta\gg t\), \(D\simeq2t/(\pi\Delta^2A)\) and \(\bar x\to a\), so \(\alpha\to0\) and the barrier follows the metal.

## The general statement

The closure above gives all sites the same shift. In reality the potential varies with depth and also polarizes the chains. Let \(u_j\) be the shift on site \(j\) of a chain of \(N\) sites, and write the linear change of electron number as \(\delta n_i=-\sum_jK_{ij}u_j\). The matrix \(K\) may describe any electronic states, intrinsic or not.

Poisson's equation between planes reads

\[
u_{j+1}-2u_j+u_{j-1}=-U\delta n_j,\qquad U=\frac{e^2a}{\varepsilon_b\varepsilon_0A},
\]

with \(u_0=W\) at the metal and \(u_{N+1}=u_N\) for zero field at the far end. Let \(L\) be the matrix with 2 on the diagonal, except for a final 1, and \(-1\) beside it. Let \(\mathbf e_1\) be the unit vector on site 1 and \(\mathbf 1\) the vector of ones. Then

\[
(L+UK)\mathbf u=W\mathbf e_1,\qquad S=\left[(L+UK)^{-1}\right]_{N1}.
\]

**Statement.** Within linear response:

1. If a rigid shift moves no charge, \(K\mathbf 1=0\), then \(S=1\) for every \(U\).
2. If \(K\) is positive definite, then \(S\to0\) as \(U\to\infty\).
3. The defect-free chain in contact with the metal belongs to case 2.

Packing more chains into a given area raises \(U\) and \(D\) together, both as \(1/A\). Case 2 is therefore the limit of dense gap states.

**Proof of 1.** Direct multiplication gives \(L\mathbf 1=\mathbf e_1\). If \(K\mathbf 1=0\), then \(\mathbf u=W\mathbf 1\) solves the equation. It is the only solution, because \(L\) is positive definite and the static response matrix \(K\) of independent electrons has no negative eigenvalues. The isolated chain is of this kind, since a small rigid shift moves no level across the Fermi level.

**Proof of 2.** Take \(U\) out of the inverse:

\[
S=\frac1U\left[\left(K+\frac{L}{U}\right)^{-1}\right]_{N1}
\;\longrightarrow\;\frac{(K^{-1})_{N1}}{U}.
\]

The inverse is continuous at the invertible matrix \(K\), so the bracket stays finite and \(S\) vanishes.

**Proof of 3.** Let \(A_{ij}(E)\) be the spectral function per spin. First-order perturbation theory for the occupied states, with two spins and two conjugate terms, gives

\[
K_{ij}=4\int_{-\infty}^0\!dE\int_0^\infty\!dE'\,\frac{A_{ij}(E)A_{ij}(E')}{E'-E}.
\]

The contact acts on site 1 alone, so \(A_{ij}=(t/\pi)G_{i1}G_{j1}^*\). For \(j\ge2\), with site energy \(\epsilon_j\) and \(G_{N+1,1}=0\), the equation for \(G\) reads

\[
tG_{j-1,1}=(E-\epsilon_j)G_{j1}-tG_{j+1,1}.
\]

Working back from the far end, \(G_{j1}=G_{N1}p_j(E)\), where \(p_j\) is a real polynomial of degree \(N-j\). Also \(G_{N1}\ne0\), for otherwise the whole column would vanish. With the positive weight \(w=(t/\pi)|G_{N1}|^2\), any real vector \(\mathbf v\) gives

\[
\mathbf v^{T}K\mathbf v=4\int_{-\infty}^0\!dE\int_0^\infty\!dE'\,
\frac{w(E)w(E')}{E'-E}\Big[\sum_jv_jp_j(E)p_j(E')\Big]^2\ge0 .
\]

If this is zero, the polynomial in brackets vanishes for all \(E<0<E'\), and hence identically. The \(p_j(E)\) have different degrees and are linearly independent, so \(v_jp_j(E')=0\) for every \(j\) and all \(E'\). Thus \(\mathbf v=0\), and \(K\) is positive definite. \(\blacksquare\)

The simple law is recovered at weak coupling. Multiplying by \(L^{-1}\), whose elements are \(\min(i,j)\), gives \(\mathbf u=W\mathbf 1-UL^{-1}K\mathbf u\). Put \(\mathbf u=W\mathbf 1\) on the right and use \((K\mathbf 1)_j=D_j\), the rigid-shift result. The last component gives

\[
S=1-U\sum_jjD_j+O(U^2)=1-\alpha+O(U^2),
\]

which agrees with \(1/(1+\alpha)\) to first order. Beyond that order the simple law is an approximation.

## What the full response gives

For numbers I used chains of 160 sites. The energy integrals in \(K\) can be moved to the imaginary axis, where they become

\[
K_{ij}=-\frac2\pi\int_0^\infty dy\,\mathrm{Re}\,[G_{ij}(iy)]^2 .
\]

To see this, insert \(G_{ij}(iy)=\int dE\,A_{ij}(E)/(iy-E)\). The \(y\) integral over the whole axis vanishes for two energies of the same sign and equals \(-2\pi/(E'-E)\) for \(E<0<E'\). Gauss–Legendre quadrature and a linear solve then give \(S\).

| \(E_g\) (eV) | \(\alpha\) | \(S\), simple law | \(S\), full response |
|---|---:|---:|---:|
| 6.0 | 1.02 | 0.494 | 0.471 |
| 3.0 | 3.46 | 0.224 | 0.182 |
| 1.0 | 25.9 | 0.037 | 0.022 |
| 0.5 | 97.9 | 0.010 | 0.005 |

The full response pins more strongly than the simple law in all four cases. The two calculations differ in two ways: the simple law gives every site the deep shift, and it leaves out the polarization of the chains. The numbers here do not separate these two effects. They also depend on the constant \(\Sigma\). With the energy-dependent self-energy of the semi-infinite metallic chain, the full response gives \(S=0.515\) for the 6 eV gap, above the simple law, and \(0.193\) for the 3 eV gap; the two narrow gaps keep the values shown.

If the metal contact is cut in the 0.5 eV case, \(S\) returns to 1. The insulator is the same; the metal-induced states are gone.

The 6 eV gap shows the limit of dense states. Here \(U=9.05\) eV and \(S=0.471\). Raising \(U\) by factors of 10, 100 and 1000 gives \(S=0.065\), \(0.0060\) and \(0.00059\). The last value corresponds to \(SU=5.36\) eV, close to the computed limit \((K^{-1})_{N1}=5.35\) eV. The simple law would give \(U/\alpha=9.05/1.024=8.84\) eV, so it has the right power of \(U\) but too large a coefficient. The factor of 1000 displays the limit and is not a realizable packing.

## The same slope from defects

Now put a sheet of defect levels, with density \(D_d\) per area and energy, at depth \(d\) in an insulator without MIGS. As in the simple law, leave out the polarization of the chains. A shift \(u\) changes the sheet's electron number per area by \(-D_du\), and the same electrostatics gives

\[
S=\frac{1}{1+e^2D_dd/(\varepsilon_b\varepsilon_0)} .
\]

This equals the simple MIGS result whenever \(D_dd=D\bar x\). For the 1 eV gap and \(d=1.0\) nm, the required density is

\[
D_d=\frac{6.317\times1.133}{1.0}=7.16\ \mathrm{eV^{-1}\,nm^{-2}}
=7.16\times10^{14}\ \mathrm{eV^{-1}\,cm^{-2}} .
\]

Spreading explicit levels evenly over the gap, filling them with the Fermi function at 300 K and solving for \(u\) at \(W=\pm0.5\) eV gives \(S=0.037\), the simple-law value for the MIGS. Within this description the slope fixes a product of density and depth. It fixes neither factor separately, nor the origin of the states. The density needed here is very large: summed over the gap it is about 0.7 level per atom of a plane, close to a full layer rather than dilute defects. A sheet of \(10^{13}\ \mathrm{eV^{-1}\,cm^{-2}}\) at the same depth gives only \(S=0.73\). If the chains polarize as well, this simple equivalence fails. A dense sheet then fixes the level at its own plane, but the deep level can still shift. In the 1 eV model a single sheet at this depth cannot then bring \(S\) down to 0.037, however dense it is.

## Using the result

The converse inference is equally unsafe: MIGS do not guarantee \(S\) near zero. In this model the 6 eV insulator keeps \(S\) near one half. If a stack described by those parameters, with the Fermi level at midgap and no fixed bending of the levels, showed \(S\) near zero, its intrinsic states would be too few, and a further cause would be needed, such as defects or contact bonding that changes with the metal. The evidence would then be the gap between the measured slope and the intrinsic estimate, not the small slope alone.

The defect-free interface should therefore be calculated first. If it already gives the observed slope, the slope supplies no reason to add defects, although it does not exclude them.

The estimate needs revision if the Fermi level of the reference metal lies well away from midgap, if fixed charges bend the levels near the contact, or if the contact bonding changes from metal to metal. In each case \(K\) is no longer the one used here. It also needs revision if the level shifts are large enough for the density of gap states to vary; near the metal these shifts can be much larger than \(u\). The same holds if the film is so thin that the tails reach a second electrode. Real interfaces add lateral dispersion and several bands, so the numbers here belong to the model. This matters most for the narrow gaps: with the polarization of its chains included, the 1 eV model has a total dielectric constant of about 80, far above that of common semiconductors with such a gap. What carries over is the logical point: a small \(S\) can come from the charge response of intrinsic gap states as well as from that of defects, so by itself it does not identify the source.
